Why a narrow nanowire heterojunction can stay coherent at any segment length

**Definitions and the question**

A segment of length L sits on a long stem. Both are cylinders of radius R with free sidewalls and the same isotropic moduli E (Young) and ν (Poisson). Unstressed, the segment would be larger than the stem by the strain f > 0 in every direction. The interface is the plane z = 0 and the segment lies above it. A film is the case R → ∞ at fixed thickness h.

The interface is coherent if the lattice planes run through it unbroken. The competitor is one straight edge dislocation in the interface, with its Burgers vector, of length b, in the interface and normal to the line. It ends lattice planes of total thickness b, so that the segment has fewer of them than the stem; in the InAs example below these are two (220) planes. The core is a traction-free tube of radius r0; choosing r0 stands in for the core energy. Energies are compared at equilibrium, so barriers to forming the dislocation are left out.

**The energy balance**

Let σ be the misfit stress of the coherent body and u the displacement field of the dislocation. The energy is quadratic in the total field, so it is the misfit energy E_mis, plus the dislocation's self-energy E_self, plus the cross term ∫σ_ij ∂_j u_i dV. Since σ is in equilibrium and exerts no traction on the outer surfaces, integration by parts leaves the two faces of the cut above the line, if the loading of the narrow core wall is ignored:

cross term = −∫ σ_xx (u₊ − u₋) dA.

Here x points along the Burgers vector. Removing these planes brings the faces together, so u₊ − u₋ = −b. Hence

ΔE = E_self − W,  W = −b ∫ σ_xx dA.

The oversized segment is compressed near the interface, so W > 0. The misfit energy inside the thin core tube is neglected, and so is the work of σ on the core wall. In a film the latter would replace the height h in the work by h − r0/π.

**Self-energy of a line in a disc**

One two-dimensional problem serves both film and wire. Take a disc of radius ρ. Height Y is measured from its centre, the line lies at Y = s, and t = Y − s. The plane modulus E′ is E in plane stress and E/(1−ν²) in plane strain, with a matching Poisson ratio ν′. I let the extra material lie above the line; reversing the sign does not alter the energy.

In an infinite medium take the stress function χ = −D t ln r₁, with r₁ the distance from the line and σ_xx = ∂²χ/∂Y². Hooke's law gives

E′ ∂u_x/∂x = σ_xx − ν′σ_yy = ∇²χ − (1+ν′) ∂²χ/∂x²,  ∇²χ = −2Dt/r₁².

Integrating over x, the first term gives −2D arctan(x/t), an angle that changes by 2π around the line; the second is single-valued. The jump is 4πD/E′ = b, so D = E′b/(4π).

To free the rim, use the inverse point Y = ρ²/s, at distance r₂. On the rim r₁/r₂ = s/ρ, so Λ = ln[ρr₁/(s r₂)] vanishes there, and its normal derivative is (ρ²−s²)/(ρr₁²). The function −DtΛ is therefore zero on the rim, but its slope is not. Add (ρ²−r²)φ, where r is the distance from the centre and φ is harmonic. Its slope on the rim is −2ρφ, so the slopes cancel if

φ = −D (ρ²−s²)/(2ρ²) · t/r₁² on the rim.

With ζ = Y + ix, the rim value of t/r₁² equals Re[ζ/(ρ²−sζ)], because ζ̄ = ρ²/ζ there. This form is regular inside the disc, so

χ = −D { tΛ + (ρ²−s²)(ρ²−r²)/(2ρ²) · Re[ζ/(ρ²−sζ)] }.

The self-energy per length is ½b∫(−σ_xx)dt over the cut, the factor ½ coming from raising the jump from zero to b. Since ∂χ/∂Y vanishes at the rim, the integral equals ∂χ/∂Y at t = r0. There s r₂ = ρ²−s², so Λ = ln[ρr0/(ρ²−s²)], and t∂Λ/∂Y → 1. On the axis the last term contains g = (ρ²−Y²)Y/(ρ²−sY), whose slope at Y = s is (ρ²−2s²)/(ρ²−s²); it contributes ½ − s²/ρ². The sum is

D { ln[(ρ²−s²)/(ρr0)] − 3/2 + s²/ρ² }.

The core must also be traction-free. Near the line the radial stress is −D cosθ/r₁, with θ measured from the Y axis. Adding −(Dr0²/2)t/r₁² to χ contributes +Dr0² cosθ/r₁³, which cancels it at r₁ = r0; the shear stress cancels likewise. On the cut this adds −Dr0²/t³ to σ_xx, which raises the brace by ½. Up to terms of order [r0/(ρ−s)]², set by the distance from the line to the rim,

E_self/length = (E′b²/8π) { ln[(ρ²−s²)/(ρr0)] − 1 + s²/ρ² }.  (1)

Integrating the strain energy density directly for three positions of the line agrees with (1) to within 3×10⁻⁵ of its value.

**The film: work without limit**

In a film the sides cannot move, so the elastic in-plane strain is −f. With no stress normal to the film, Eε_xx = (1−ν)σ_xx, hence σ_xx = −Ef/(1−ν) throughout the layer, and

W/length = E f b h/(1−ν).

For the self-energy let ρ → ∞ in (1) with ρ − s = h. Then (ρ²−s²)/ρ = h(2ρ−h)/ρ → 2h and −1 + s²/ρ² → 0. In plane strain,

E_self/length = E b² ln(2h/r0)/[8π(1−ν²)].

Equating the two and using 1−ν² = (1−ν)(1+ν),

h_c = b ln(2h_c/r0)/[8π(1+ν)f].  (2)

The larger root is the physical one; the other lies at core dimensions. The work is linear in h and the cost logarithmic, so a thick enough film gains by admitting the dislocation, however small f is. At large f the root shrinks to atomic size and finally disappears; the continuum formula has lost its meaning there.

**The wire: work that saturates**

Far from the interface, each part of a wire can take up its own natural diameter, because nothing holds its sidewall. To see that this bounds W, let both segment and stem be long. The misfit strain is a step, f/2 + (f/π)∫ sin(kz) dk/k over k from 0 to ∞. The constant part causes no stress.

For a unit strain sin kz, first let u = ∇ψ with ∇²ψ = (1+ν)/(1−ν) · sin kz. This gives σ_rr = σ_θθ = −E/(1−ν) · sin kz and no other stress. The sidewall traction must then be removed by a field without misfit. In terms of a biharmonic Love function Φ, such a field has

σ_rr = ∂_z(ν∇²Φ − ∂_r²Φ),  σ_θθ = ∂_z(ν∇²Φ − ∂_rΦ/r),  σ_rz = ∂_r[(1−ν)∇²Φ − ∂_z²Φ].

Take Φ = −[A I₀(x) + B x I₁(x)] cos(kz)/k³, where now x = kr, q = kR, and I₀, I₁ are modified Bessel functions. Then

σ_rr = [2νB I₀ − A(I₀ − I₁/x) − B(I₀ + xI₁)] sin kz,
σ_θθ = [(2ν−1)B I₀ − A I₁/x] sin kz,
σ_rz = −[2(1−ν)B I₁ + A I₁ + B x I₀] cos kz.

Zero shear at x = q gives A = −αB with α = 2(1−ν) + qI₀(q)/I₁(q). Requiring σ_rr = E/(1−ν) · sin kz there gives B = E/[(1−ν)Δ], with

Δ = qI₀²/I₁ − qI₁ − 2(1−ν)I₁/q, evaluated at q.

The total hoop stress is −E/(1−ν) · (1−η) sin kz, where

η = [(2ν−1)I₀(x) + αI₁(x)/x]/Δ.

On the cut through the axis σ_xx is the hoop stress. Integrating sin kz over z > 0, with a slow cutoff, gives 1/k. The two halves of the diameter give a factor 2, so W = E f b R² w with

w(∞) = 2/[π(1−ν)] · ∫₀^∞ dq/q² ∫₀¹ (1−η) dv,  x = qv.  (3)

At long wavelength, q → 0, the numerator of η tends to (2ν−1) + (2−ν) = 1+ν and Δ tends to 2 − (1−ν) = 1+ν. Thus η → 1: slowly varying misfit is accommodated without stress. As η is even in q, 1−η vanishes as q² and the integral converges at its lower end. At large q it converges through 1/q². Without free sidewalls η would be zero and the integral would diverge at q → 0. That divergence is the film's unlimited supply of work, and the sidewalls remove it.

For ν = 0.28, (3) gives w(∞) = 0.267. Finite-element solutions for finite segments give w = 0.026, 0.167, 0.258 and 0.268 at L/R = 0.01, 0.1, 1 and 6. The first lies 6% below the film value 2L/[R(1−ν)]; the last has saturated. The last two are about 0.4% high from the mesh; converged, they are 0.257 and 0.267, the latter matching (3). At every length computed, the height at which a central line receives the most work was the interface, to within 0.05R; the change of self-energy with height was not included in this comparison.

**Bounds on the cost of the line**

Cut the wire into thin slices normal to the line. For given in-plane strains, plane stress has the lowest energy density, so each slice holds at least its plane-stress energy. It also holds at least the energy of a free disc cut out of it around the line. At distance y along the line from the axis the half-width is a = √(R²−y²). If L ≥ a, use ρ = a and s = 0; if L < a, use ρ = a and s = a − L, so that the disc touches the top.

For L ≥ R the integral can be done. The average of ln√(1−y²/R²) over the line is ½[−1 + (2 ln 2 − 1)] = ln 2 − 1, so

E_self ≥ (E b² R/4π)[ln(2R/r0) − 2].  (4)

The cost thus grows at least as fast as R ln R, while the available work grows as R² and is independent of L once L is a few R. A long segment cannot gain from a central line if

R < b[ln(2R/r0) − 2]/(4π f w(∞)).  (5)

Shorter segments are checked with the same disc bound and the computed w(L/R).

An upper bound comes from a trial field. The true field minimises the energy for the given jump, so the film's dislocation field, restricted to the wire, cannot have less:

E_self ≤ 2R E b² ln(2L/r0)/[8π(1−ν²)].

Where W exceeds this, the central dislocation lowers the energy.

For several dislocations there is a cruder argument. Scale the misfit field by any number m. The elastic energy m²E_mis − mW + E_self cannot be negative, so W² ≤ 4E_mis E_self. No arrangement with E_self > 4E_mis can pay. In a wire E_mis = E f² R³ e(L/R), where e also saturates, at 0.32.

**Numbers for InAs on InP**

Rough lattice parameters of 0.606 and 0.587 nm give f = 3.24%. Averaged rough elastic constants of InAs give E = 76 GPa and ν = 0.28. For a [111] wire b = 0.429 nm, and I take r0 = b/4 = 0.107 nm.

For the film the prefactor in (2) is 0.429/(8π × 1.28 × 0.0324) = 0.412 nm. With ln(2 × 1.32/0.107) = 3.21 this gives h_c = 1.32 nm, about four (111) bilayers, which is near the limit of continuum theory. The neglected work on the core wall would raise it to about 1.37 nm. At h = 100 nm the work is 914 eV per nm of line against a cost of 28 eV.

For the wire, with the finite-element plateau 0.268 used for w(∞), the prefactor in (5) is 0.429/(4π × 0.0324 × 0.268) = 3.93 nm. At R = 14.0 nm the bracket is ln(28/0.107) − 2 = 3.57, and the product is again 14.0 nm. The scan over lengths from one bilayer upward, for radii from 2 nm, gives the same limit. For lines displaced from the axis by R/4 and R/2 the limits are 12.8 and 13.5 nm. The least of the three, 12.8 nm, is the guaranteed radius for the positions examined. With mesh-converged w the three limits rise by about 0.1 nm, to 14.1, 12.9 and 13.6 nm, so the values quoted err on the safe side.

At R = 12 nm a central line costs at least 219 eV when L = 1 nm, and the work is 143 eV. At L = 10 nm the figures are 284 and 236 eV; at both 100 and 1000 nm they are 284 and 254 eV. Lengthening the segment tenfold in that last step changes nothing. The mesh error in w makes the works 236 and 254 eV about 1 eV too high.

Above R = 23.7 nm there is a length at which W exceeds the upper bound on the cost of the central line. The neglected work on the core wall would raise this limit by 2 to 3% and the lower one by about 3.5%. The critical radius for that line therefore lies between 14.0 and about 24.5 nm in this model. The many-dislocation argument covers more arrangements but guarantees a smaller radius: below 5.3 nm, nothing storing at least as much energy as one central line can pay.

Wide wires recover the film. With the work on the core wall neglected, the upper bound on the cost shows that for R = 28, 71 and 237 nm the segment relaxes at the latest at L = 2.45, 1.58 and 1.44 nm. The last value uses w extrapolated linearly from L/R = 0.01, where it is 6% low; through the logarithm this raises the length by about 0.06/(1 − 1/3.2) = 9%, which accounts for its distance from 1.32 nm. At the actual L/R of about 0.006, w is only 4% low and the length is 1.39 nm. With mesh-converged w the first two lengths rise by about 0.01 nm. Including the work on the core wall would raise all three lengths, by roughly 4 to 7%, most for the narrowest wire.

**What real wires change**

Axial InAs/InP nanowires are made with diameters of some tens of nanometres, the range in which the bounds of the uniform model fall: just over 25 nm for coherence against the lines examined and about 49 nm for relaxation at some length. The bounds depend strongly on the core. With r0 = b/2 or b/8 the central-line limit of 14.0 nm becomes 10.0 or 17.7 nm, so the 12 nm example is not guaranteed for the larger core. The upper limit on the critical radius moves as well, to 18.6 or 28.4 nm, or to roughly 20 or 29 nm with the work on the core wall included. The stiffer InP stem raises the largest w by 8 to 9%; solving (5) again with this w, the central limit falls by 10 to 11%, to roughly 12.5 nm. The limits for displaced lines fall in similar proportion, the lowest to about 11.4 nm, so on an InP stem the 12 nm example is not guaranteed even with r0 = b/4. The 49 nm figure was not recomputed for the stiffer stem, which also raises the cost of the line. Elastic anisotropy lowers the film's h_c to 1.04 nm if the isotropic logarithm is kept, and to about 1.07 nm with the anisotropic field around the core; its effect on the wire was not computed. Such wires also often grow in the wurtzite structure, whereas the constants used here are those of zinc blende. An assumed surface stress of 1 N/m at R = 12 nm, and an assumed difference in thermal expansion of 10⁻⁶ per K over 450 K, correspond to strains of roughly 0.1% and 0.05%, small beside f.

Two further conditions limit any design rule drawn from this. Lines away from the interface, short dislocations close to the sidewall, and dissociated ones are not covered by the numerical limits given here. Barriers to forming a dislocation may keep a wire coherent above its equilibrium radius, just as they may keep a film coherent above h_c. The numerical output gives the remaining values.

Table of computed values

```
InAs C11, C12, C44 (rough input): (83.0, 45.0, 40.0) GPa
InP C11, C12, C44 (rough input): (101.0, 56.0, 46.0) GPa
lattice parameters InAs, InP (rough input): 0.606, 0.587 nm
Hill average of InAs: E = 76.0 GPa, nu = 0.280
misfit strain f = 3.24 %
Burgers vector b = 0.429 nm, core radius r0 = 0.107 nm
(111) bilayer, shortest length scanned = 0.350 nm
film misfit stress = 3.42 GPa
film self-energy, quadrature/formula = 1.0000
disc self-energy, largest relative error = 2.7e-05
reciprocity of W, ratio of two routes = 0.99999
film critical thickness h_c = 1.32 nm
film at h_c, integrated self-energy/work = 1.000
L/R = 0.01: w = 0.0261, e = 0.0387
L/R = 0.03: w = 0.0707, e = 0.0986
L/R = 0.10: w = 0.1673, e = 0.2113
L/R = 0.30: w = 0.2245, e = 0.2730
L/R = 1.00: w = 0.2579, e = 0.3129
L/R = 3.00: w = 0.2680, e = 0.3226
L/R = 6.00: w = 0.2680, e = 0.3226
long-segment limit, Bessel: w = 0.2669, e = 0.3206
largest w = 0.2680 at L/R = 4.65
mesh halved: shift of largest w = -0.32 %
line at 0.00 R from axis: coherent for any L below R = 14.0 nm
line at 0.25 R from axis: coherent for any L below R = 12.8 nm
line at 0.50 R from axis: coherent for any L below R = 13.5 nm
guaranteed coherent radius (least of these) = 12.8 nm
central line certainly pays at some L above R = 23.7 nm
4 x misfit energy < one central line below R = 5.3 nm
example wire radius = 12 nm; central line, energies in eV:
 L =      1 nm: self-energy at least 218.6, work W 142.7
 L =      2 nm: self-energy at least 254.8, work W 196.2
 L =      5 nm: self-energy at least 280.4, work W 213.4
 L =     10 nm: self-energy at least 283.7, work W 235.6
 L =    100 nm: self-energy at least 283.8, work W 253.8
 L =   1000 nm: self-energy at least 283.8, work W 253.8
film of the same material, energies in eV per nm of line:
 h =    1 nm: self-energy 11.01, work 9.14
 h =    2 nm: self-energy 13.61, work 18.28
 h =    5 nm: self-energy 17.06, work 45.70
 h =   10 nm: self-energy 19.66, work 91.40
 h =  100 nm: self-energy 28.32, work 914.03
wide wire R = 28 nm: relaxes at the latest at L = 2.45 nm
wide wire R = 71 nm: relaxes at the latest at L = 1.58 nm
wide wire R = 237 nm: relaxes at the latest at L = 1.44 nm
anisotropic film critical thickness = 1.04 nm
stiffer InP stem (E = 89.1 GPa): largest w changes 8.1 %
core b/2, b/8: central safe radius 10.0, 17.7 nm
surface stress 1 N/m (rough): strain scale 0.11 %
thermal mismatch 1e-6/K over 450 K (rough): 0.045 %
```
